# Fermi-level pinning by two sheets of interface states at different depths: test program

```python
"""
Pinning factor of a metal/dielectric contact with two sheets of interface states,
both in equilibrium with the metal. Result under test:
    1/S = 1 + q1*R1 + q2*R2 + q1*q2*R1*Rb
S   : d(barrier)/d(metal work function), with zero field beyond the outer sheet
q_i : e^2 D_i / eps0 (1/nm), D_i = states per area and energy in sheet i
R1  : d1/eps_a, Rb = (d2-d1)/eps_b, R2 = R1+Rb (nm), depths d1 < d2
c_i : neutrality level of sheet i, measured down from the local band edge (eV)
u   : conduction-band edge above the metal Fermi level (eV)
The independent road is a finite-difference Poisson solver with Fermi-Dirac
filling of the states; it knows nothing of the formula.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import expit

K = const.e / const.epsilon_0 * 1e9          # V nm, for charges counted per nm^2
KB = const.k / const.e                       # eV/K
H = 0.01                                     # grid step, nm
X = H * np.arange(1, 301)                    # nodes; the metal plane is x = 0


def node(depth):
    return int(round(depth / H)) - 1


def sheet(depth, density):
    profile = np.zeros(len(X))
    profile[node(depth)] = density
    return profile


def layers(boundary, eps_a, eps_b):
    return np.where(X <= boundary + H / 2, eps_a, eps_b)


def solve(surface, cell_eps, states, half_width=20.0, temp=300.0,
          outer_flux=0.0, frozen=0.0):
    """Band edge on the grid and the net positive charge of each set of states."""
    kt = KB * temp
    left = cell_eps / H
    right = np.append(left[1:], 0.0)
    u = np.full(len(X), float(surface))
    for _ in range(100):
        charges, slope = [], np.zeros(len(X))
        for density, level in states:
            a = u - level
            electrons = kt * (np.logaddexp(0, (half_width - a) / kt)
                              - np.logaddexp(0, -(half_width + a) / kt))
            charges.append(density * (half_width - electrons))
            slope += density * (expit((half_width - a) / kt)
                                - expit(-(half_width + a) / kt))
        previous = np.append(surface, u[:-1])
        following = np.append(u[1:], 0.0)
        residual = (right * (following - u) - left * (u - previous)
                    - K * (sum(charges) + frozen))
        residual[-1] += outer_flux
        bands = np.zeros((3, len(X)))
        bands[0, 1:] = right[:-1]
        bands[1] = -(left + right) - K * slope
        bands[2, :-1] = left[1:]
        step = solve_banded((1, 1), bands, -residual)
        u = u + step
        if np.max(np.abs(step)) < 1e-9:
            return u, [c.sum() for c in charges]
    raise RuntimeError("Poisson solver did not converge")


def numeric_s(surface, cell_eps, states, **options):
    delta = 0.05
    high = solve(surface + delta, cell_eps, states, **options)[0][-1]
    low = solve(surface - delta, cell_eps, states, **options)[0][-1]
    return (high - low) / (2 * delta)


def formula(surface, q1, q2, r1, rb, c1, c2):
    """Pinning factor and barrier from the derived result."""
    cross = q1 * q2 * r1 * rb
    s = 1 / (1 + q1 * r1 + q2 * (r1 + rb) + cross)
    return s, s * (surface + q1 * r1 * c1 + (q2 * (r1 + rb) + cross) * c2)


def numeric_cross(surface, cell_eps, first, second):
    both = 1 / numeric_s(surface, cell_eps, [first, second])
    only1 = 1 / numeric_s(surface, cell_eps, [first])
    only2 = 1 / numeric_s(surface, cell_eps, [second])
    return both - only1 - only2 + 1, only1, only2, both


# ---- random contacts: slope, barrier, cross term and bounds ----
rng = np.random.default_rng(4)
worst_s = worst_barrier = 0.0
for _ in range(12):
    da = H * rng.integers(10, 100)
    db = da + H * rng.integers(10, 100)
    ea, eb = rng.uniform(3, 25, 2)
    n1, n2 = rng.uniform(0.1, 2.0, 2)
    l1, l2 = rng.uniform(1.0, 3.0, 2)
    surf = rng.uniform(1.0, 3.5)
    eps_cells = layers(da, ea, eb)
    first, second = (sheet(da, n1), l1), (sheet(db, n2), l2)
    s_f, b_f = formula(surf, K * n1, K * n2, da / ea, (db - da) / eb, l1, l2)
    cross_n, inv1, inv2, inv12 = numeric_cross(surf, eps_cells, first, second)
    b_n = solve(surf, eps_cells, [first, second])[0][-1]
    worst_s = max(worst_s, abs(1 / inv12 / s_f - 1))
    worst_barrier = max(worst_barrier, abs(b_n - b_f))
    expected = K**2 * n1 * n2 * da / ea * (db - da) / eb
    assert abs(cross_n - expected) < 1e-5 * inv12
    assert inv1 + inv2 - 1 < inv12 < inv1 * inv2
assert worst_s < 1e-6 and worst_barrier < 1e-7

# ---- cross term against the position of the inner sheet, uniform permittivity ----
uniform = layers(1.0, 10.0, 10.0)
positions = np.arange(1, 11) / 10
scan = [numeric_cross(2.0, uniform, (sheet(p, 0.5), 2.0), (sheet(1.0, 0.5), 1.5))[0]
        for p in positions]
assert abs(scan[-1]) < 1e-5                   # coincident sheets
assert np.isclose(positions[int(np.argmax(scan))], 0.5)

# ---- worked example: rough values in the regime of TiN on HfO2 ----
D1_CM, D2_CM = 8e13, 4e13                     # per cm^2 and eV
D1, D2 = D1_CM * 1e-14, D2_CM * 1e-14         # per nm^2 and eV
d1, d2, eps_a, eps_b = 0.25, 1.00, 6.0, 20.0
c1, c2, chi = 2.0, 1.6, 2.4
metals = (4.1, 5.1)
q1, q2 = K * D1, K * D2
R1, Rb = d1 / eps_a, (d2 - d1) / eps_b
R2 = R1 + Rb
cells = layers(d1, eps_a, eps_b)
inner, outer = (sheet(d1, D1), c1), (sheet(d2, D2), c2)
pair = [inner, outer]
mid = np.mean(metals) - chi
top = metals[1] - chi

S, _ = formula(mid, q1, q2, R1, Rb, c1, c2)
S_num = numeric_s(mid, cells, pair)
cross_num, inv_1, inv_2, inv_12 = numeric_cross(mid, cells, inner, outer)
assert abs(S_num - S) < 1e-6
S_additive = 1 / (inv_1 + inv_2 - 1)
S_product = 1 / (inv_1 * inv_2)
assert abs(inv_12 - (inv_1 * inv_2 - (q1 * R1) * (q2 * R1))) < 1e-5

# The cross term is the extra answer of the inner sheet to the drop between sheets.
runs = [solve(m - chi, cells, pair) for m in metals]
barriers = [r[0][-1] for r in runs]
for m, b in zip(metals, barriers):
    assert abs(b - formula(m - chi, q1, q2, R1, Rb, c1, c2)[1]) < 1e-7
charge1_per_barrier = (runs[1][1][0] - runs[0][1][0]) / (barriers[1] - barriers[0])
extra_charge = charge1_per_barrier - D1
assert abs(K * extra_charge * R1 - cross_num) < 1e-5

# Dense inner sheet: S vanishes, yet the outer sheet still moves the barrier.
dense = [(sheet(d1, 1e4), c1), outer]
pinned_barrier = solve(mid, cells, dense)[0][-1]
pinned_formula = (c1 + q2 * Rb * c2) / (1 + q2 * Rb)
assert abs(pinned_barrier - pinned_formula) < 1e-3
assert numeric_s(mid, cells, dense) < 1e-3

# Outer sheet out of equilibrium: its charge is fixed and drops out of S.
fixed = sheet(d2, solve(mid, cells, pair)[1][1])
S_frozen = numeric_s(mid, cells, [inner], frozen=fixed)
assert abs(S_frozen - 1 / (1 + q1 * R1)) < 1e-6

# A fixed field beyond the outer sheet shifts the barrier and leaves S alone.
field_out = 0.1                               # V/nm
flux = eps_b * field_out
assert abs(numeric_s(mid, cells, pair, outer_flux=flux) - S) < 1e-6
field_shift = (solve(mid, cells, pair, outer_flux=flux)[0][node(d2)]
               - solve(mid, cells, pair)[0][node(d2)])
assert abs(field_shift - S * flux * (R2 + q1 * R1 * Rb)) < 1e-7

# ---- sizes of neglected effects ----
plane_shift = 0.05                            # nm, vacuum-like
shifted_cells = np.where(X <= plane_shift + H / 2, 1.0,
                         layers(d1 + plane_shift, eps_a, eps_b))
shifted = [(sheet(d1 + plane_shift, D1), c1), (sheet(d2 + plane_shift, D2), c2)]
S_plane = numeric_s(mid, shifted_cells, shifted)
tail = np.exp(-X / d1)
S_tail = numeric_s(mid, cells, [(D1 * tail / tail.sum(), c1), outer])
box = (np.abs(X - d2) < 0.25 + H / 2).astype(float)
S_box = numeric_s(mid, cells, [inner, (D2 * box / box.sum(), c2)])
hot = solve(top, cells, pair, half_width=1.0, temp=400.0)[0][-1]
hot_shift = abs(hot - barriers[1])
S_narrow = numeric_s(top, cells, pair, half_width=0.5)

u_top, (n1_top, n2_top) = runs[1]
u_low, (n1_low, n2_low) = runs[0]
field_a = (top - u_top[node(d1)]) / d1 * 10   # MV/cm
field_b = (u_top[node(d1)] - u_top[node(d2)]) / (d2 - d1) * 10
spacing = 1 / np.sqrt(n2_top)
image = K / (16 * np.pi * eps_b * d2)

attempt, period = 1e-13, 1e-6                 # s


def tunnel_time(mass):
    kappa = np.sqrt(2 * mass * const.m_e * barriers[1] * const.e) / const.hbar
    return attempt * np.exp(2 * kappa * d2 * 1e-9)


time_light, time_heavy = tunnel_time(0.2), tunnel_time(1.0)
assert time_light < time_heavy < period

print(f"random contacts: worst relative error of S {worst_s:.1e}")
print(f"random contacts: worst barrier error {worst_barrier:.1e} eV")
print(f"input D1, D2: {D1_CM:.1e}, {D2_CM:.1e} cm^-2 eV^-1")
print(f"input depths d1, d2: {d1:.2f}, {d2:.2f} nm")
print(f"input permittivities eps_a, eps_b: {eps_a:.0f}, {eps_b:.0f} (relative)")
print(f"input c1, c2, electron affinity: {c1:.1f}, {c2:.1f}, {chi:.1f} eV")
print(f"input metal work functions: {metals[0]:.1f}, {metals[1]:.1f} eV")
print(f"e/eps0: {K:.3f} V nm")
print(f"q1, q2: {q1:.3f}, {q2:.3f} nm^-1")
print(f"R1, Rb, R2: {R1:.5f}, {Rb:.5f}, {R2:.5f} nm")
print(f"q1*R1: {q1*R1:.4f} (no unit)")
print(f"q2*R2: {q2*R2:.4f} (no unit)")
print(f"q2*Rb: {q2*Rb:.4f} (no unit)")
print(f"cross term, formula: {q1*q2*R1*Rb:.4f} (no unit)")
print(f"cross term, from Poisson solver: {cross_num:.4f} (no unit)")
print(f"1/S: {1/S:.4f} (no unit)")
print(f"S, formula and solver: {S:.4f}, {S_num:.4f} (no unit)")
print(f"S with inner, outer sheet alone: {1/inv_1:.4f}, {1/inv_2:.4f} (no unit)")
print(f"S without cross term: {S_additive:.4f} (no unit)")
print(f"S as product of single-sheet factors: {S_product:.4f} (no unit)")
print(f"barriers for the two metals: {barriers[0]:.3f}, {barriers[1]:.3f} eV")
print(f"effective work functions: {barriers[0]+chi:.3f}, {barriers[1]+chi:.3f} eV")
print(f"band edge at inner sheet: {u_low[node(d1)]:.3f}, {u_top[node(d1)]:.3f} eV")
print(f"inner sheet charge/e: {n1_low*1e14:.2e}, {n1_top*1e14:.2e} cm^-2")
print(f"outer sheet charge/e: {n2_low*1e14:.2e}, {n2_top*1e14:.2e} cm^-2")
print(f"inner charge/e per eV of barrier: {charge1_per_barrier*1e14:.3e} cm^-2 eV^-1")
print(f"barrier for very dense inner sheet: {pinned_formula:.3f} eV")
print(f"S with outer sheet frozen: {S_frozen:.4f} (no unit)")
print(f"barrier shift by outer field of {field_out*10:.0f} MV/cm: {field_shift:.3f} eV")
print(f"S, screening plane {plane_shift:.2f} nm further back: {S_plane:.4f} (no unit)")
print(f"S, inner states decaying over {d1:.2f} nm: {S_tail:.4f} (no unit)")
print(f"S, outer states spread over 0.5 nm: {S_box:.4f} (no unit)")
print(f"barrier change for the higher work function, 400 K and states within 1 eV: {hot_shift:.1e} eV")
print(f"S at {metals[1]:.1f} eV metal, states within 0.5 eV: {S_narrow:.4f} (no unit)")
print(f"fields in inner, outer layer at {metals[1]:.1f} eV: {field_a:.1f}, {field_b:.1f} MV/cm")
print(f"voltage drop over inner layer: {field_a*d1/10:.3f} V")
print(f"spacing of outer charges: {spacing:.2f} nm")
print(f"image energy of an outer charge, eps_b throughout: {image:.3f} eV")
print(f"input attempt time, measuring period: {attempt:.0e}, {period:.0e} s")
print(f"tunnel time to outer sheet (low estimate, flat barrier), mass 0.2 m_e: {time_light:.1e} s")
print(f"tunnel time to outer sheet (low estimate, flat barrier), mass 1.0 m_e: {time_heavy:.1e} s")
print("no test failed")
```

Output:

```
random contacts: worst relative error of S 2.5e-13
random contacts: worst barrier error 1.1e-15 eV
input D1, D2: 8.0e+13, 4.0e+13 cm^-2 eV^-1
input depths d1, d2: 0.25, 1.00 nm
input permittivities eps_a, eps_b: 6, 20 (relative)
input c1, c2, electron affinity: 2.0, 1.6, 2.4 eV
input metal work functions: 4.1, 5.1 eV
e/eps0: 18.095 V nm
q1, q2: 14.476, 7.238 nm^-1
R1, Rb, R2: 0.04167, 0.03750, 0.07917 nm
q1*R1: 0.6032 (no unit)
q2*R2: 0.5730 (no unit)
q2*Rb: 0.2714 (no unit)
cross term, formula: 0.1637 (no unit)
cross term, from Poisson solver: 0.1637 (no unit)
1/S: 2.3399 (no unit)
S, formula and solver: 0.4274, 0.4274 (no unit)
S with inner, outer sheet alone: 0.6238, 0.6357 (no unit)
S without cross term: 0.4595 (no unit)
S as product of single-sheet factors: 0.3965 (no unit)
barriers for the two metals: 1.746, 2.173 eV
effective work functions: 4.146, 4.573 eV
band edge at inner sheet: 1.785, 2.329 eV
inner sheet charge/e: -1.72e+13, 2.63e+13 cm^-2
outer sheet charge/e: 5.83e+12, 2.29e+13 cm^-2
inner charge/e per eV of barrier: 1.017e+14 cm^-2 eV^-1
barrier for very dense inner sheet: 1.915 eV
S with outer sheet frozen: 0.6238 (no unit)
barrier shift by outer field of 1 MV/cm: 0.087 eV
S, screening plane 0.05 nm further back: 0.2761 (no unit)
S, inner states decaying over 0.25 nm: 0.4561 (no unit)
S, outer states spread over 0.5 nm: 0.4236 (no unit)
barrier change for the higher work function, 400 K and states within 1 eV: 4.6e-08 eV
S at 5.1 eV metal, states within 0.5 eV: 0.6189 (no unit)
fields in inner, outer layer at 5.1 eV: 14.8, 2.1 MV/cm
voltage drop over inner layer: 0.371 V
spacing of outer charges: 2.09 nm
image energy of an outer charge, eps_b throughout: 0.018 eV
input attempt time, measuring period: 1e-13, 1e-06 s
tunnel time to outer sheet (low estimate, flat barrier), mass 0.2 m_e: 8.6e-11 s
tunnel time to outer sheet (low estimate, flat barrier), mass 1.0 m_e: 3.6e-07 s
no test failed
```
